# Mean thermal resistance of a uniform-flux disc on a half-space: test program

```python
# RESULT UNDER TEST: a disc of radius a on a half-space of conductivity k,
# heated by a uniform flux, has area-mean thermal resistance 8/(3 pi^2 k a);
# an isothermal disc has 1/(4 k a).  The rest of the surface is adiabatic.
# Reduced units: lengths in a, resistances in 1/(k a).
# g(r) = (temperature rise) * k * a / (total heat) on the uniformly heated disc.
import numpy as np
from scipy import constants
from scipy.integrate import quad, simpson
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import ellipe, ellipkm1, j1

pi = np.pi
R_UNIFORM = 8 / (3 * pi**2)
R_ISOTHERMAL = 1 / 4


def g_profile(r):
    return 2 / pi**2 * ellipe(r**2)


def ring_kernel(r, s):
    """Average of 1/distance between a point at radius r and a ring of radius s."""
    m1 = max(((r - s) / (r + s))**2, 1e-30)
    return 2 / pi * ellipkm1(m1) / (r + s)


def dissipation(density):
    """Integral of flux times temperature for a flux of unit total heat."""
    def inner(r):
        return quad(lambda s: 2 * pi * s * density(s) * ring_kernel(r, s),
                    0, r, epsabs=1e-9, epsrel=1e-8)[0]
    return quad(lambda r: 2 * pi * r * density(r) * inner(r), 0, 1,
                epsabs=1e-8, epsrel=1e-7)[0] / pi


# ---------- quadrature of the point-source solution ----------
for r in (0.2, 0.5, 0.9):
    break_point = [r]
    direct = quad(lambda s: s * ring_kernel(r, s) / pi, 0, 1,
                  points=break_point, epsabs=1e-10)[0]
    assert abs(direct - g_profile(r)) < 1e-7
    # inverse-square-root flux; s = sin(angle) removes the edge singularity
    level = quad(lambda t: np.sin(t) * ring_kernel(r, np.sin(t)) / (2 * pi),
                 0, pi / 2, points=[np.arcsin(r)], epsabs=1e-10)[0]
    assert abs(level - R_ISOTHERMAL) < 1e-7
mean_quadrature = dissipation(lambda r: 1 / pi)
assert abs(mean_quadrature - R_UNIFORM) < 1e-6
centre_heavy = dissipation(lambda r: 2 * (1 - r**2) / pi)
edge_heavy = dissipation(lambda r: 2 * r**2 / pi)
assert min(centre_heavy, edge_heavy, mean_quadrature) > R_ISOTHERMAL

# ---------- spectral form of the mean resistance ----------
x = np.linspace(1e-6, 400, 200001)


def spectral_mean(factor):
    return 2 / pi * simpson(j1(x)**2 / x**2 * factor, x=x)


def mount_factor(thickness, lower_impedance):
    t = np.tanh(x * thickness)
    return (t + lower_impedance) / (1 + lower_impedance * t)


def depth_factor(depth):
    return -np.expm1(-x * depth) / (x * depth)


assert abs(spectral_mean(np.ones_like(x)) - R_UNIFORM) < 1e-5


# ---------- independent finite-volume solution of the heat equation ----------
def graded(length, cells, stretch):
    s = np.linspace(0, 1, cells + 1)
    return length * np.sinh(stretch * s) / np.sinh(stretch)


def radial_faces(n):
    return np.concatenate((1 - graded(1, n, 4)[::-1],
                           1 + graded(59, 2 * n, 8)[1:]))


def conduct(rf, zf, k_r=1.0, k_z=1.0, contact=0.0, depth=0.0,
            weight=None, sheet=0.0, isothermal=False):
    """Unit heat (or unit disc temperature) on r<1; far field decays as 1/R.
    Returns mean resistance, surface profile, temperature field."""
    nr, nz = len(rf) - 1, len(zf) - 1
    rc, zc = (rf[1:] + rf[:-1]) / 2, (zf[1:] + zf[:-1]) / 2
    dz = np.diff(zf)
    ring = pi * np.diff(rf**2)
    kr = np.broadcast_to(k_r, (nr, nz))
    kz = np.broadcast_to(k_z, (nr, nz))
    disc = rc < 1
    face = rf[1:-1, None]
    g_r = 2 * pi * face * dz / ((face - rc[:-1, None]) / kr[:-1]
                               + (rc[1:, None] - face) / kr[1:])
    under_pad = rf[1:-1] < 1 - 1e-9
    g_r[under_pad, 0] += (2 * pi * rf[1:-1] * sheet / np.diff(rc))[under_pad]
    half = dz / (2 * kz)
    g_z = ring[:, None] / (half[:, :-1] + half[:, 1:] + contact)
    diag = np.zeros((nr, nz))
    diag[:-1] += g_r
    diag[1:] += g_r
    diag[:, :-1] += g_z
    diag[:, 1:] += g_z
    # outer faces: heat flux of a 1/R field, whatever its strength
    R, Z = rf[-1], zf[-1]
    side = R / (R**2 / kr[-1] + zc**2 / kz[-1])
    diag[-1] += 2 * pi * R * dz / ((R - rc[-1]) / kr[-1] + 1 / side)
    base = Z / (rc**2 / kr[:, -1] + Z**2 / kz[:, -1])
    diag[:, -1] += ring / (half[:, -1] + 1 / base)
    heat = np.zeros((nr, nz))
    if isothermal:
        g_top = np.where(disc, ring / half[:, 0], 0)
        diag[:, 0] += g_top
        heat[:, 0] = g_top
    else:
        w = ring * disc * (1 if weight is None else weight(np.minimum(rc, 1)))
        w = w / w.sum()
        if depth > 0:
            part = np.clip(np.minimum(zf[1:], depth) - zf[:-1], 0, None) / depth
            heat = w[:, None] * part
        else:
            heat[:, 0] = w
    idx = np.arange(nr * nz).reshape(nr, nz)
    a = np.concatenate((idx[:-1].ravel(), idx[:, :-1].ravel()))
    b = np.concatenate((idx[1:].ravel(), idx[:, 1:].ravel()))
    g = np.concatenate((g_r.ravel(), g_z.ravel()))
    d = idx.ravel()
    matrix = coo_matrix((np.concatenate((-g, -g, diag.ravel())),
                         (np.concatenate((a, b, d)), np.concatenate((b, a, d)))))
    T = spsolve(matrix.tocsc(), heat.ravel(),
                permc_spec="MMD_AT_PLUS_A").reshape(nr, nz)
    if isothermal:
        return 1 / np.sum(g_top * (1 - T[:, 0])), None, T
    surface = T[:, 0].copy()
    if depth == 0:
        surface += heat[:, 0] / ring * half[:, 0]
    return np.sum((ring * surface)[disc]) / pi, surface, T


rf, zf = radial_faces(45), graded(60, 90, 8)
rf_c, zf_c = radial_faces(30), graded(60, 60, 8)
rc, zc = (rf[1:] + rf[:-1]) / 2, (zf[1:] + zf[:-1]) / 2
fv_uniform, fv_surface, fv_T = conduct(rf, zf)
fv_coarse = conduct(rf_c, zf_c)[0]
fv_iso = conduct(rf, zf, isothermal=True)[0]
assert abs(fv_uniform / R_UNIFORM - 1) < 0.005     # mesh error
assert abs(fv_iso / R_ISOTHERMAL - 1) < 0.01       # singular flux at the rim
inside = rc < 1
assert np.max(np.abs(fv_surface[inside] - g_profile(rc[inside]))) < 0.003

# anisotropic solid acts as k = sqrt(k_r k_z)
fv_aniso = conduct(rf, zf, k_r=1.5, k_z=0.6)[0]
assert abs(fv_aniso * np.sqrt(1.5 * 0.6) / R_UNIFORM - 1) < 0.01

# moments of the profile, flux redistribution, and heating by the current
g_square = quad(lambda r: 2 * r * g_profile(r)**2, 0, 1)[0]
g_variance = g_square - R_UNIFORM**2
c_test = 3.0
fv_weighted = conduct(rf, zf, weight=lambda r: 1 - c_test
                      * (g_profile(r) - R_UNIFORM))[0]
assert abs((fv_weighted - fv_uniform) / (-c_test * g_variance) - 1) < 0.05
grad_r, grad_z = np.gradient(fv_T, rc, zc, edge_order=2)
volume = pi * np.diff(rf**2)[:, None] * np.diff(zf)
joule_sum = np.sum(volume * (grad_r**2 + grad_z**2) * fv_T)
assert abs(joule_sum / (g_square / 2) - 1) < 0.03


# temperature-dependent conductivity k = k0 (T/T0)^(-n), Kirchhoff transform
def kirchhoff_mean(strength, n):
    """Mean rise / T0 when heat/(k0 a T0) = strength."""
    def rise(r):
        return (1 + (1 - n) * strength * g_profile(r))**(1 / (1 - n)) - 1
    return quad(lambda r: 2 * r * rise(r), 0, 1)[0]


k_field = 1.0
for _ in range(14):
    nonlinear_mean, _, T_field = conduct(rf_c, zf_c, k_r=k_field, k_z=k_field)
    k_field = (1 + T_field)**(-1.3)
assert abs(nonlinear_mean / kirchhoff_mean(1.0, 1.3) - 1) < 0.01

# ---------- worked example: round 4H-SiC Schottky test diode ----------
# all material and device parameters are rough typical values
a = 50e-6                   # m, heater radius
k = 320.0                   # W/(m K), conductivity of n-type 4H-SiC
current, v_junction, v_drift = 0.2, 1.0, 1.0     # A, V, V
T0, n_k = 300.0, 1.3        # K, exponent of k(T)
die, drift = 350e-6, 5e-6   # m, thicknesses
solder, k_solder, k_copper = 50e-6, 50.0, 390.0  # m, W/(m K), W/(m K)
k_plane, k_axis = 350.0, 290.0                   # W/(m K)
rho_sub = 0.02e-2           # ohm m, substrate resistivity
doping, mobility = 1e22, 0.08                    # m^-3, m^2/(V s)
pad, k_pad = 4e-6, 200.0    # m, W/(m K), aluminium pad
T_hot = 425.0               # K, hot base
h_air, free_path = 10.0, 0.5e-6                  # W/(m^2 K), m

power = current * (v_junction + v_drift)
area = pi * a**2
unit = 1 / (k * a)
R_u, R_i = R_UNIFORM * unit, R_ISOTHERMAL * unit
drift_check = current * drift / (constants.e * doping * mobility * area)
assert abs(drift_check / v_drift - 1) < 0.1

# mount formula against the finite-volume solution, same numbers
t_red = die / a
B = k * (solder / k_solder) / a
z_mount = np.concatenate((graded(t_red, 60, 6), t_red + graded(93, 45, 4)[1:]))
k_mount = np.where(np.arange(105) < 60, 1.0, k_copper / k)
contact = np.zeros(104)
contact[59] = B
mounted = spectral_mean(mount_factor(t_red, x * B + k / k_copper))
cold_base = spectral_mean(mount_factor(t_red, 0.0))
fv_mounted = conduct(rf, z_mount, k_r=k_mount, k_z=k_mount, contact=contact)[0]
k_ideal = np.where(np.arange(105) < 60, 1.0, 1e6)
fv_cold = conduct(rf, z_mount, k_r=k_ideal, k_z=k_ideal)[0]
assert abs(fv_mounted / mounted - 1) < 0.01
assert abs(fv_cold / cold_base - 1) < 0.01

# heat made in the drift layer instead of at the surface
d_red = drift / a
deep = spectral_mean(depth_factor(d_red))
fv_deep = conduct(rf, zf, depth=d_red)[0]
assert abs((fv_deep - fv_uniform) / (deep - R_UNIFORM) - 1) < 0.1
drift_share = v_drift / (v_junction + v_drift)

# current crowding: relative flux 1 - c (g - mean g)
u_sub = current * rho_sub / a
u_thermal = (2.4 * v_drift / T0 - 1.5e-3) * power * unit
c_flux = u_sub * (1 / v_drift + 1 / (v_junction + v_drift)) + u_thermal / v_drift
joule_power = current**2 * rho_sub / a * R_UNIFORM
joule_rise = current**2 * rho_sub / a * g_square / 2 / (power * R_UNIFORM)
sheet = k_pad * pad / (k * a)
pad_change = conduct(rf, zf, sheet=sheet)[0] / fv_uniform - 1
pad_coarse = conduct(rf_c, zf_c, sheet=sheet)[0] / fv_coarse - 1
k_hot = k * (T_hot / T0)**(-n_k)
self_heating = kirchhoff_mean(power * unit / T0, n_k) * T0 / (power * R_u) - 1


def show(label, value, units="", digits=4):
    print(f"{label}: {value:.{digits}g} {units}".rstrip())


print("REDUCED RESULTS, in 1/(k a)")
show("uniform flux, mean, formula", R_UNIFORM, digits=6)
show("uniform flux, mean, quadrature", mean_quadrature, digits=6)
show("uniform flux, mean, finite volume", fv_uniform, digits=5)
show("shift from coarser mesh", 100 * (fv_uniform / fv_coarse - 1), "%", 2)
show("isothermal disc, formula", R_ISOTHERMAL)
show("isothermal disc, finite volume", fv_iso)
show("uniform flux, centre", g_profile(0.0))
show("uniform flux, half radius", g_profile(0.5))
show("uniform flux, rim", g_profile(1.0))
show("excess of uniform over isothermal", 100 * (R_UNIFORM * 4 - 1), "%")
show("dissipation, flux ~ 1-r^2", centre_heavy)
show("dissipation, flux ~ r^2", edge_heavy)
print("EXAMPLE, rough 4H-SiC diode")
show("radius", a * 1e6, "um")
show("conductivity", k / 100, "W/(cm K)")
show("current", current, "A")
show("junction voltage", v_junction, "V")
show("drift voltage", v_drift, "V")
show("drift voltage from doping and mobility", drift_check, "V", 3)
show("power", power, "W")
show("heat flux", power / area * 1e-7, "kW/cm2")
show("R uniform flux, mean", R_u, "K/W")
show("R isothermal", R_i, "K/W")
show("mean rise", power * R_u, "K", 3)
show("isothermal rise", power * R_i, "K", 3)
show("centre rise", power * unit * g_profile(0.0), "K", 3)
show("rim rise", power * unit * g_profile(1.0), "K", 3)
print("NEGLECTED EFFECTS, change of mean resistance")
show("die thickness", die * 1e6, "um")
show("die on ideal cold base", 100 * (cold_base / R_UNIFORM - 1), "%", 3)
show("die on 50 um solder and copper", 100 * (mounted / R_UNIFORM - 1), "%", 3)
show("R with solder and copper", mounted * unit, "K/W")
show("drift heat over 5 um depth",
     100 * drift_share * (deep / R_UNIFORM - 1), "%", 3)
show("base at 425 K instead of 300 K", 100 * (k / k_hot - 1), "%", 3)
show("R with base at 425 K", R_UNIFORM / (k_hot * a), "K/W")
show("self-heating of k, base 300 K", 100 * self_heating, "%", 2)
show("anisotropy 3.5 and 2.9 W/(cm K)",
     100 * (k / np.sqrt(k_plane * k_axis) - 1), "%", 2)
show("flux deficit at centre by crowding",
     100 * c_flux * (g_profile(0.0) - R_UNIFORM), "%", 2)
show("crowding", -100 * c_flux * g_variance / R_UNIFORM, "%", 2)
show("substrate Joule power", joule_power * 1e3, "mW", 3)
show("substrate Joule heat", 100 * joule_rise, "%", 2)
show("4 um aluminium pad", 100 * pad_change, "%", 2)
show("same, coarser mesh", 100 * pad_coarse, "%", 2)
show("surface cooling number h a/k", h_air * a / k, digits=2)
show("phonon free path / radius", free_path / a, digits=2)
print("no test failed")
```

Output:

```
REDUCED RESULTS, in 1/(k a)
uniform flux, mean, formula: 0.27019
uniform flux, mean, quadrature: 0.27019
uniform flux, mean, finite volume: 0.27047
shift from coarser mesh: -0.13 %
isothermal disc, formula: 0.25
isothermal disc, finite volume: 0.2506
uniform flux, centre: 0.3183
uniform flux, half radius: 0.2974
uniform flux, rim: 0.2026
excess of uniform over isothermal: 8.076 %
dissipation, flux ~ 1-r^2: 0.3294
dissipation, flux ~ r^2: 0.2573
EXAMPLE, rough 4H-SiC diode
radius: 50 um
conductivity: 3.2 W/(cm K)
current: 0.2 A
junction voltage: 1 V
drift voltage: 1 V
drift voltage from doping and mobility: 0.993 V
power: 0.4 W
heat flux: 5.093 kW/cm2
R uniform flux, mean: 16.89 K/W
R isothermal: 15.62 K/W
mean rise: 6.75 K
isothermal rise: 6.25 K
centre rise: 7.96 K
rim rise: 5.07 K
NEGLECTED EFFECTS, change of mean resistance
die thickness: 350 um
die on ideal cold base: -5.81 %
die on 50 um solder and copper: 0.821 %
R with solder and copper: 17.03 K/W
drift heat over 5 um depth: -2.68 %
base at 425 K instead of 300 K: 57.3 %
R with base at 425 K: 26.56 K/W
self-heating of k, base 300 K: 1.5 %
anisotropy 3.5 and 2.9 W/(cm K): 0.44 %
flux deficit at centre by crowding: 6.6 %
crowding: -0.5 %
substrate Joule power: 43.2 mW
substrate Joule heat: 5.5 %
4 um aluminium pad: -1.5 %
same, coarser mesh: -1.5 %
surface cooling number h a/k: 1.6e-06
phonon free path / radius: 0.01
no test failed
```
